# A graded p-n junction on a single Dirac cone

**Conventions.** The charge sheet lies in the plane $z=0$, is uniform along $y$, and is graded along $x$. The elementary charge is $e>0$, and $n(x)$ is the electron density minus the hole density. The carriers have energy $\pm\hbar v|k|$ measured from the Dirac point, at zero temperature. $N$ counts the cones, each without further degeneracy: $N=4$ for graphene with spin and valley, $N=1$ for one topological surface. Half-spaces with permittivities $\varepsilon_1$ and $\varepsilon_2$ meet at the sheet, $\varepsilon=(\varepsilon_1+\varepsilon_2)/2$, and $\alpha=e^2/(4\pi\varepsilon\hbar v)$. The gate charges stay fixed. They are such that a perfectly conducting sheet would carry $n=gx$ at all $x$, with $g>0$.

## Problem 1. The field that local neutrality predicts

*Find the Fermi wave number for density $n$, and the field at the junction if $n=gx$ holds everywhere.*

**Student:** For graphene I would write $\mu=\hbar v\sqrt{\pi n}$. May I keep that here?

**Lecturer:** Count the states first. One cone holds $k\,dk/(2\pi)$ states per area between $k$ and $k+dk$. Filling $N$ cones up to $k$ gives

$$|n|=\frac{Nk^2}{4\pi},\qquad k=\operatorname{sgn}(n)\sqrt{\frac{4\pi|n|}{N}} .$$

The sign makes $k$ negative on the hole side. Your formula is the case $N=4$. With $N=1$ the root is $\sqrt{4\pi n}$, so the same density needs twice the Fermi energy.

**Student:** And how does that become an electric field?

**Lecturer:** In equilibrium the electrochemical potential is constant. Put it at zero. The Dirac point sits at $-e\varphi(x)$, so in the Thomas-Fermi approximation

$$\hbar v\,k(x)=e\varphi(x).$$

The field has magnitude $F=|d\varphi/dx|$, hence $eF=\hbar v\,|dk/dx|$. Insert $n=gx$ for $x>0$:

$$eF(x)=\frac{\hbar v}{2}\sqrt{\frac{4\pi g}{N x}} .$$

**Student:** That diverges at $x=0$. Is the Thomas-Fermi relation to blame?

**Lecturer:** Two assumptions went in: the relation between $k$ and $\varphi$, and the density $n=gx$. The two contradict each other. A sheet with $n=gx$ cancels the gate field completely, yet we have just derived a nonzero field from the two together. So we drop $n=gx$ first and keep Thomas-Fermi. Problem 5 examines the other assumption.

## Problem 2. The self-consistent density

*Derive the equation for $k(x)$ and find the distance at which $n=gx$ breaks down.*

**Lecturer:** A line charge $\lambda$ in the interface produces the in-plane field $\lambda/(2\pi\varepsilon r)$. The charge $-egx$ would cancel the gate field. What remains is the field of the difference charge $-e(n-gx)$:

$$E_x(x)=-\frac{e}{2\pi\varepsilon}\,\mathrm{P}\!\!\int_{-\infty}^{\infty}\frac{n(x')-gx'}{x-x'}\,dx' .$$

With $d\varphi/dx=-E_x$ and $\hbar vk=e\varphi$,

$$\frac{dk}{dx}=2\alpha\,\mathrm{P}\!\!\int_{-\infty}^{\infty}\frac{n(x')-gx'}{x-x'}\,dx' .$$

**Student:** The unknown density sits under an integral. Can we turn it round, so that the density deficit stands alone?

**Lecturer:** Yes. Define the Hilbert transform

$$\mathcal H[f](x)=\frac1\pi\,\mathrm{P}\!\!\int_{-\infty}^{\infty}\frac{f(x')}{x-x'}\,dx' .$$

The equation is $k'=2\pi\alpha\,\mathcal H[n-gx]$. We look for a solution in which $k'$ and $n-gx$ are bounded and fall as $|x|^{-1/2}$. Their cubes are then integrable in magnitude, and for such functions $\mathcal H^2=-1$. Applying $\mathcal H$ to both sides gives

$$gx-n=\frac{1}{2\pi\alpha}\,\mathcal H[k'] .$$

**Student:** Then I can insert the local result on the right and see how large the deficit is.

**Lecturer:** Do that for large $x$. The local slope is $\tfrac12\sqrt{4\pi g/N}\,|x|^{-1/2}$. The transform of $\tfrac12|x|^{-1/2}$ is $\operatorname{sgn}(x)\,\tfrac12|x|^{-1/2}$. For $x>0$ the first correction is therefore

$$\frac{gx-n}{gx}=\frac{1}{2\pi\alpha}\,\frac{\sqrt{4\pi g/N}}{2\sqrt{x}\;gx}=\frac12\left(\frac{\ell}{x}\right)^{3/2},\qquad \ell=\left(\pi N\alpha^2 g\right)^{-1/3}.$$

**Student:** So local neutrality is good for $x\gg\ell$, and at $x=\ell$ this formula already removes half the density.

**Lecturer:** Yes. At that point a first correction no longer suffices, and the equation has to be solved as a whole. The screening is nonlinear there, because $n$ is quadratic in the potential.

## Problem 3. The scaling law

*Show that the central field is a number times $\hbar v\,\alpha^{1/3}g^{2/3}$, and find how that number depends on $N$.*

**Student:** Could dimensional analysis give this by itself?

**Lecturer:** It gives $g^{2/3}$, since $k'$ is an inverse area and $g$ an inverse volume. It cannot give the power of the dimensionless $\alpha$. For that we scale the equation. Write $x=\ell s$ and $k=\kappa\,y(s)$. The deficit equation becomes

$$g\ell\,s-\frac{N\kappa^2}{4\pi}\,y|y|=\frac{\kappa}{2\pi\alpha\ell}\,\mathcal H[y'] .$$

Demand that the three coefficients agree. Equality of the first and third gives $\kappa=2\pi\alpha g\ell^2$. Equality of the first and second then reads

$$g\ell=\frac{N}{4\pi}\,4\pi^2\alpha^2g^2\ell^4\quad\Longrightarrow\quad \ell^3=\frac{1}{\pi N\alpha^2g},$$

which is the length from Problem 2. What is left contains no parameter:

$$y|y|+\mathcal H[y']=s .$$

**Student:** So every junction of this kind has the same curve $y(s)$?

**Lecturer:** Within the stated premises, yes. Let $Y=y'(0)$. The central slope is

$$k'(0)=\frac{\kappa}{\ell}\,Y=2\pi\alpha g\ell\,Y .$$

Inserting $\ell$,

$$eF=c_N\,\hbar v\,\alpha^{1/3}g^{2/3},\qquad c_N=\frac{2\pi^{2/3}}{N^{1/3}}\,Y .$$

**Student:** A stronger interaction ought to screen better. Why does the field grow with $\alpha$?

**Lecturer:** Follow the length. Larger $\alpha$ shortens $\ell$ as $\alpha^{-2/3}$, so the local law of Problem 1 holds closer to the centre. That law has a field growing as $x^{-1/2}$. Stopping it at $x\sim\ell$ gives a field proportional to $\ell^{-1/2}$, which is $\alpha^{1/3}$.

## Problem 4. The numerical constant

*Compute $Y$ and check it with an independent integral.*

**Student:** The equation is nonlinear and nonlocal. Where do you start?

**Lecturer:** With functions whose transform is known in closed form. Let $w=1-is$ and $u_p(s)=\operatorname{Im}w^{-p}$. For $p>-1$ the derivative $ip\,w^{-p-1}$ is analytic in the upper half of the complex $s$ plane and decays there. On such functions $\mathcal H$ multiplies by $-i$. Taking imaginary parts,

$$\mathcal H[u_p']=p\,u_{p+1}.$$

With $s=\tan\theta$ we have $w=e^{-i\theta}/\cos\theta$, so $u_p=\cos^p\theta\,\sin p\theta$.

**Student:** At large $s$ the solution must approach $\sqrt s$. Which $u_p$ do that?

**Lecturer:** For $s>0$, $\sqrt s=-\sqrt2\,\operatorname{Im}\sqrt{w-1}$. Expand the root for large $|w|$:

$$\sqrt{w-1}=w^{1/2}-\tfrac12w^{-1/2}-\tfrac18w^{-3/2}-\dots$$

The first three terms supply the growing part, and eight more functions supply the rest:

$$y=\sqrt2\left(-u_{-1/2}+\tfrac12u_{1/2}+\tfrac18u_{3/2}\right)+\sum_{m=1}^{8}a_m u_m .$$

The rule for $\mathcal H$ gives the other term of the equation:

$$\mathcal H[y']=\sqrt2\left(\tfrac12u_{1/2}+\tfrac14u_{3/2}+\tfrac3{16}u_{5/2}\right)+\sum_{m=1}^{8}m\,a_m u_{m+1}.$$

**Student:** Eight unknowns need eight conditions.

**Lecturer:** We impose $y^2+\mathcal H[y']=s$ at the eight angles $\theta_j=j\Delta$, $j=1,\dots,8$, with the chosen step $\Delta=$ 0.1745. At each step of Newton's method $y^2$ is replaced by $2y_{\rm old}\,y-y_{\rm old}^2$, which leaves a linear system. Starting from all $a_m=0$, four steps give these coefficients:

- $a_1=$ -0.25232, $a_2=$ -0.11521
- $a_3=$ 0.09719, $a_4=$ -0.09237
- $a_5=$ 0.07739, $a_6=$ -0.04096
- $a_7=$ 0.01129, $a_8=$ 0.00014

Since $u_p'(0)=p$, the slope at the centre is

$$Y=\frac{15\sqrt2}{16}+\sum_{m=1}^{8}m\,a_m ,$$

which evaluates to 0.99.

**Student:** You forced the equation at eight points. It could be badly wrong between them, or the slope could be an artefact of the fit.

**Lecturer:** Then test both. At $\theta=$ 0.3, 0.8 and 1.3, none of which is a fitting point, the two sides of the equation agree to within two percent. For the slope, return to the Coulomb integral of Problem 2 and evaluate it at $x=0$. In scaled form it says

$$Y=\frac2\pi\int_0^\infty\left(1-\frac{y^2}{s}\right)ds .$$

This uses the density alone and never differentiates $y$. The right side gives 0.99, which also agrees with the slope to within two percent.

**Student:** Then the constants follow from $c_N=2\pi^{2/3}N^{-1/3}Y$.

**Lecturer:** They do: $c_4=$ 2.7 for fourfold degeneracy and $c_1=$ 4.2 for a single cone. Their ratio is $4^{1/3}$ whatever $Y$ is. Taking the fourfold constant to a single cone would underestimate the field by that factor, at equal $v$, $\alpha$ and $g$.

## Problem 5. Where Thomas-Fermi itself stops

*Find the strip in which the Thomas-Fermi relation fails, and compare it with $\ell$.*

**Student:** At $x=0$ the Fermi wavelength is infinite. How can a local relation between $k$ and $\varphi$ survive there?

**Lecturer:** It does not survive at the very centre. The semiclassical condition is $|d(1/k)/dx|\ll1$. Near the centre $k=k'(0)\,x$, and the condition becomes

$$x\gg\xi,\qquad \xi=\frac{1}{\sqrt{k'(0)}}=\sqrt{\frac{\hbar v}{eF}} .$$

To compare the lengths, use $\kappa\ell=2\pi\alpha g\ell^3=2/(N\alpha)$. Then $k'(0)\,\ell^2=\kappa\ell\,Y=2Y/(N\alpha)$, and

$$\frac{\xi}{\ell}=\sqrt{\frac{N\alpha}{2Y}} .$$

**Student:** So there are two failures at two distances.

**Lecturer:** Yes, and they should be kept apart. Inside $\ell$ the density no longer follows $gx$. Inside $\xi$ the Thomas-Fermi relation is lost. For $N\alpha\ll2Y$ the second strip is much narrower than the first, and the self-consistent Thomas-Fermi equation covers most of the region where screening is nonlinear.

**Student:** But the field I want is the one at $x=0$, inside the bad strip.

**Lecturer:** The Coulomb integral shows how much that strip matters. At the centre

$$k'(0)=4\alpha\int_0^\infty\frac{gx-n}{x}\,dx .$$

Suppose the density between $0$ and $\xi$ lies somewhere between $0$ and $gx$. Then that strip contributes at most $4\alpha g\xi$. Divided by $k'(0)=2\pi\alpha g\ell Y$, its share is at most

$$\frac{2}{\pi Y}\,\frac{\xi}{\ell} .$$

This share vanishes as $\sqrt{N\alpha}$ when $N\alpha\to0$.

**Student:** So a small $\alpha$ is what I should look for in a material.

**Lecturer:** More precisely a small $N\alpha$. A single cone helps by having $N=1$, and a polarisable crystal helps through $\varepsilon$.

## Problem 6. A junction on the surface of Bi2Se3

*A gate imposes a density gradient on the surface cone of Bi2Se3. Find the width of the nonlinear region and the central field, and check the premises.*

**Lecturer:** The surface carries one cone without valley degeneracy, so $N=1$. We take these inputs:

- The crystal fills the lower half-space, with the compiled static dielectric constant 113 (300 K, direction not given, Rakita 2019), used here as isotropic.
- The gate dielectric fills the upper half-space, with an assumed relative permittivity of 10.
- The Dirac velocity is assumed to be 5 × 10⁵ m/s.
- The gradient is assumed to be $g=$ 10¹⁶ cm$^{-3}$.
- The bulk is assumed to hold no mobile charge.

**Student:** There is also a high-frequency constant. Why not use that one?

**Lecturer:** The junction potential does not change in time, so the slow lattice polarisation takes part in full. The choice matters. The field goes as $\alpha^{1/3}$, and $\alpha$ goes as the inverse of the mean permittivity. With the compiled high-frequency value 29 (Rakita 2019) the formula would give a field 1.47 times as large.

**Student:** Then the mean relative permittivity is 61.5, and I get $\alpha=$ 0.0711.

**Lecturer:** That is below one tenth. Now the length.

**Student:** $\ell=(\pi\alpha^2g)^{-1/3}$ is 185 nm. And the field is

$$eF=c_1\,\hbar v\,\alpha^{1/3}g^{2/3},$$

which gives 0.27 meV/nm, or $F=$ 2700 V/cm.

**Lecturer:** Check Thomas-Fermi before you trust it.

**Student:** $\xi=\sqrt{\hbar v/(eF)}$ is 35 nm, so $\xi/\ell$ is 0.19. By Problem 5 the inner strip supplies at most 12 percent of the field integral.

**Lecturer:** Another premise needs a check. We let the gradient run on without end, with all the charge in the surface cone. What could stop that?

**Student:** The bulk bands. Far from the junction the Fermi level moves away from the Dirac point until it leaves the gap.

**Lecturer:** Put a distance on it. The compiled bulk gap is 0.3 eV (Park 2016). Assume the Dirac point lies at midgap. With the local relation $k=\sqrt{4\pi gx}$, the Fermi level reaches a band edge at

$$x_g=\frac{1}{4\pi g}\left(\frac{E_g}{2\hbar v}\right)^2 ,$$

which is 1650 nm.

**Student:** That is more than five times $\ell$. Is the outside irrelevant, then?

**Lecturer:** Calculate its share. Beyond $x_g$ use the first correction of Problem 2, where the relative deficit is $\tfrac12(\ell/x)^{3/2}$. Its part of the field integral, divided by the whole, is

$$\frac{2}{\pi Y}\int_{x_g/\ell}^{\infty}\frac{ds}{2s^{3/2}}=\frac{2}{\pi Y}\sqrt{\frac{\ell}{x_g}} .$$

**Student:** That is 22 percent. The deficit falls so slowly that distant charge still counts.

**Lecturer:** So the field we found belongs to the model in which the linear gradient and the surface cone continue past $x_g$. A gate that levels off, or bulk carriers that appear out there, would change the equation itself.

**Student:** Then I can state the result with its premises. For fixed gate charges, an unbounded linear gradient, zero temperature and $N\alpha\ll2Y$,

$$eF=\frac{2\pi^{2/3}Y}{N^{1/3}}\,\hbar v\,\alpha^{1/3}g^{2/3},\qquad \ell=(\pi N\alpha^2g)^{-1/3},$$

and for the single cone the prefactor is $c_1=$ 4.2.